\section*{Born solvation free energies of two monovalent ions and their radius sensitivity}

\section*{Problem}

A model of an electrode reaction needs the free energy gained when an ion enters water. Treat the ion as a rigid sphere of radius $a$ carrying the charge $q=\pm e$, and the water as a uniform, linear dielectric of relative permittivity $\varepsilon=78$, a round value for water near room temperature. The ion is far from the electrode and from other ions.

\begin{enumerate}
\item Derive the electrostatic free energy of transfer $\Delta G$ from vacuum to water, per mole of ions.
\item Evaluate it for $a=0.15$ nm and $a=0.20$ nm.
\item Find how much each result changes if the radius is wrong by $0.01$ nm in either direction, and judge what this means for an electrode potential.
\end{enumerate}

The ion is moved from a fixed position in vacuum to a fixed position in the liquid, so no term for a change of concentration appears. The temperature is constant. The radii are given parameters and belong to no particular element.

\section*{Hints}

\begin{enumerate}
\item The field outside a spherically symmetric charge follows from Gauss's law. Compare the fields in vacuum and in water separately for $r<a$ and for $r>a$.
\item The energy density of the field in a linear dielectric is $\tfrac12\varepsilon_0\varepsilon E^2$. At constant temperature its integral is the reversible work of setting up the field, and hence a free energy.
\item Collect all constants into one number with the unit kJ\,mol$^{-1}$\,nm. Both ions then need one division and one multiplication each.
\item For the sensitivity, first differentiate with respect to $a$. Then ask whether $0.01$ nm is small enough for the derivative to suffice.
\end{enumerate}

\section*{Solution}

\subsection*{1. The free energy of transfer}

Let the charge be distributed with spherical symmetry inside the sphere, whose interior has the permittivity of vacuum. For $r<a$, Gauss's law fixes the field by the charge enclosed within $r$. That charge is the same in vacuum and in water, so the interior fields are equal and their energies cancel in the difference. The unknown distribution of charge inside the ion therefore does not matter.

For $r>a$ the whole charge is enclosed, and
\begin{equation}
E(r)=\frac{q}{4\pi\varepsilon_0\varepsilon r^2}.
\end{equation}
The energy stored outside the sphere is the energy density integrated over shells of volume $4\pi r^2\,dr$:
\begin{align}
W(\varepsilon)&=\int_a^\infty \frac{\varepsilon_0\varepsilon}{2}
\left(\frac{q}{4\pi\varepsilon_0\varepsilon r^2}\right)^2 4\pi r^2\,dr
\nonumber\\
&=\frac{q^2}{8\pi\varepsilon_0\varepsilon}\int_a^\infty\frac{dr}{r^2}
=\frac{q^2}{8\pi\varepsilon_0\varepsilon a}.
\end{align}
One factor $\varepsilon$ in the energy density meets $\varepsilon^2$ in the denominator of $E^2$, which leaves $1/\varepsilon$. The field energy is thus lower in water than in vacuum. With $q^2=e^2$, the transfer of one mole gives
\begin{equation}
\Delta G=N_A\left[W(\varepsilon)-W(1)\right]
=-\frac{K}{a}\left(1-\frac1\varepsilon\right),
\qquad K=\frac{N_Ae^2}{8\pi\varepsilon_0}.
\label{born}
\end{equation}
This is the Born formula. The sign is negative for $\varepsilon>1$: the ion is stabilized by the solvent.

\paragraph{A check by charging.} The factor one half hidden in $K$ can be traced by a second route. With the ion in water, the potential at the surface of the sphere is $q/(4\pi\varepsilon_0\varepsilon a)$. Take the charge to sit at the centre. Moving inwards from $a$ to $r$ through the vacuum interior adds $\frac{q}{4\pi\varepsilon_0}\left(\frac1r-\frac1a\right)$. Without solvent the potential at $r$ would be $q/(4\pi\varepsilon_0 r)$. The part due to the solvent is the difference,
\begin{align}
\phi&=\frac{q}{4\pi\varepsilon_0\varepsilon a}
+\frac{q}{4\pi\varepsilon_0}\left(\frac1r-\frac1a\right)
-\frac{q}{4\pi\varepsilon_0r}\nonumber\\
&=-\frac{q}{4\pi\varepsilon_0a}\left(1-\frac1\varepsilon\right).
\end{align}
The terms in $1/r$ cancel, so $\phi$ has the same value everywhere in the cavity. It is also proportional to the charge. If the charge is raised from $0$ to $q$, the potential at an intermediate charge $q'$ is $\phi\,q'/q$, and the work done against the solvent's potential is
\begin{equation}
\int_0^q \phi\,\frac{q'}{q}\,dq'=\frac12 q\phi
=-\frac{q^2}{8\pi\varepsilon_0a}\left(1-\frac1\varepsilon\right).
\end{equation}
Multiplied by $N_A$, this is equation (\ref{born}). The one half appears because the solvent is polarized gradually, by the charge that is being added.

\paragraph{Limits.} For $\varepsilon\to1$ there is no solvent and $\Delta G\to0$. For $\varepsilon\to\infty$ the outside field vanishes and $\Delta G\to-K/a$, the largest stabilization this model allows at a given radius. For $a\to0$ the result diverges, which shows that the radius carries essential information that the model itself does not supply.

\subsection*{2. The two ions}

The physical constants give $K=69.468$ kJ\,mol$^{-1}$\,nm, and the dielectric factor is $1-1/78=0.98718$. Therefore
\begin{align}
\Delta G(0.15\ \text{nm})&=-\frac{69.468}{0.15}\times0.98718
=-457.2\ \text{kJ/mol},\\
\Delta G(0.20\ \text{nm})&=-\frac{69.468}{0.20}\times0.98718
=-342.9\ \text{kJ/mol}.
\end{align}
Since 1 eV per ion is $96.485$ kJ/mol, these are $-4.74$ eV and $-3.55$ eV. The decimals in kJ/mol are kept for the comparisons below; they do not express the accuracy of the model.

For the smaller ion, the outside field energy falls from $463.1$ kJ/mol in vacuum to $5.9$ kJ/mol in water. Water is thus close to the limit $\varepsilon\to\infty$, and the radius decides the result almost alone. The smaller ion is more strongly solvated by the factor $0.20/0.15=1.33$, a difference of $114.3$ kJ/mol.

The charging route gives the same values. For the smaller ion with charge $+e$ the cavity potential is $\phi=-9.477$ V, and half of $e\phi$ is $-4.74$ eV. A numerical solution of the radial Poisson equation, with the potential set to zero on a distant sphere, gives $-9.475$ V. The relative difference is below the $5\times10^{-4}$ allowed for the grid and the finite outer sphere.

\subsection*{3. Sensitivity to the radius}

At fixed $\varepsilon$, differentiating equation (\ref{born}) gives
\begin{equation}
\frac{d\Delta G}{da}=+\frac{K}{a^2}\left(1-\frac1\varepsilon\right)
=-\frac{\Delta G}{a}=\frac{|\Delta G|}{a}.
\end{equation}
The slope is positive: a larger ion has a less negative $\Delta G$. Because $|\Delta G|\propto1/a$, the logarithmic slope is
\begin{equation}
\frac{d\ln|\Delta G|}{d\ln a}=-1,
\end{equation}
so a small relative error in the radius causes an equal and opposite relative error in $|\Delta G|$. The absolute slope varies as $1/a^2$. It is $457.2/0.15=3048$ kJ/mol per nm for the smaller ion and about $1714$ kJ/mol per nm for the larger one, a ratio of $(0.20/0.15)^2=1.78$.

An error of $0.01$ nm is 5 to 7\,\% of these radii, so the curvature of $1/a$ is visible. For a finite change $\delta$, with $\delta>-a$,
\begin{align}
\Delta G(a+\delta)-\Delta G(a)
&=K\left(1-\frac1\varepsilon\right)\left(\frac1a-\frac1{a+\delta}\right)
\nonumber\\
&=K\left(1-\frac1\varepsilon\right)\frac{\delta}{a(a+\delta)}
=|\Delta G(a)|\,\frac{\delta}{a+\delta}.
\label{finite}
\end{align}
For the smaller ion this gives
\begin{align}
\delta=+0.01\ \text{nm}:&\quad 457.2\times\frac{0.01}{0.16}=+28.6\ \text{kJ/mol},\\
\delta=-0.01\ \text{nm}:&\quad -457.2\times\frac{0.01}{0.14}=-32.7\ \text{kJ/mol}.
\end{align}
The linear estimate, $\pm30.5$ kJ/mol, lies between the two magnitudes. For the larger ion the changes are $+16.3$ and $-18.0$ kJ/mol, with a linear estimate of $\pm17.1$ kJ/mol. Making the cavity too small does more harm than making it too large by the same amount, because the denominator $a+\delta$ is then smaller.

\paragraph{Meaning for an electrode potential.} Consider the reduction $\mathrm{M^+}+\mathrm{e^-}\to\mathrm{M}$, with reaction free energy $-FE$, where $F$ is the Faraday constant and $E$ the electrode potential. The solvated ion is a reactant, so an error $\eta$ in its molar free energy changes the reaction free energy by $-\eta$. With all other terms held fixed, $-F\,\delta E=-\eta$, or $\delta E=\eta/F$. An error of a given number of eV per ion thus shifts the potential by the same number of volts. In the linear estimate, $0.01$ nm corresponds to $0.32$ V for the smaller ion and $0.18$ V for the larger one. For either of these two ions, a Born radius known only to $0.01$ nm therefore cannot fix an absolute potential to within $0.1$ V. In this estimate the shift falls as $1/a^2$, so larger ions are less affected. If two states being compared contain the same number of these ions in the same surroundings, the error cancels in their difference.

\section*{Variation 1: a solvent with half the permittivity}

\textit{How do the results change if $\varepsilon$ is $39$ instead of $78$, with the radii unchanged?}

The ratio of the new to the old free energy contains the dielectric factors alone:
\begin{equation}
\frac{1-2/\varepsilon}{1-1/\varepsilon}=\frac{\varepsilon-2}{\varepsilon-1}
=1-\frac{1}{\varepsilon-1},\qquad \varepsilon=78.
\end{equation}
The loss is $1/77$, or $1.30\,\%$, for both ions. The values become $-451.2$ and $-338.4$ kJ/mol. Halving the permittivity changes the smaller ion's energy by $6$ kJ/mol, whereas a radius error of $0.01$ nm changes it by about $30$ kJ/mol.

This insensitivity belongs to strongly polar solvents. In general,
\begin{equation}
\frac{d\ln|\Delta G|}{d\ln\varepsilon}
=\frac{\varepsilon\,(1/\varepsilon^2)}{1-1/\varepsilon}
=\frac{1}{\varepsilon-1},
\end{equation}
which reaches $1$ at $\varepsilon=2$. There, a small relative error in the permittivity matters as much as the same relative error in the radius.

\section*{Variation 2: where the energy comes from}

\textit{What fraction of $\Delta G$ arises between the surface of the ion and a distance $r$ from its centre?}

The difference of the two energy densities, multiplied by the shell area, falls as $1/r^2$. The fraction is therefore
\begin{equation}
f(r)=\frac{\int_a^r dr'/r'^2}{\int_a^\infty dr'/r'^2}
=\frac{1/a-1/r}{1/a}=1-\frac ar.
\end{equation}
Half of the energy arises between $a$ and $2a$. This explains the sensitivity found above. Enlarging the cavity from $a$ to $a+\delta$ removes solvent from the shell where the field is strongest, and the loss is $|\Delta G|f(a+\delta)=|\Delta G|\,\delta/(a+\delta)$, in agreement with equation (\ref{finite}).

The same result shows a weakness of the model. For the smaller ion, half of the energy comes from the region between $0.15$ and $0.30$ nm, which is narrower than a water molecule, roughly $0.3$ nm across. A uniform dielectric cannot be justified on that scale. A linear response is doubtful there too. At the surface of the smaller ion the formula's own field in water is $8.2\times10^8$ V/m. In this field a dipole of 1.85 D, that of a free water molecule, has an energy $pE$ of about $1.2\,k_BT$ at room temperature, so its mean alignment no longer grows in proportion to the field. The model leaves out this saturation. The formula also depends on $q^2$ and so gives a cation and an anion of equal radius the same energy, although a water molecule turns its oxygen towards the one and a hydrogen towards the other. In practice the radius must absorb such effects, and a value adjusted for one ion and solvent need not serve for another. The work of opening the cavity, dispersion forces and the potential step at the liquid surface are also absent from $\Delta G$.

The numerical output below lists the values for both ions.

\section*{Calculated quantities}
\begin{verbatim}
Relative permittivity of water (model input): 78
Born constant K: 69.468 kJ/mol nm
Dielectric factor 1 - 1/eps: 0.98718
Conversion: 1 eV per ion = 96.485 kJ/mol
Assumed radius error: 0.01 nm
--- Ion radius 0.15 nm ---
Outside field energy in vacuum: 463.1 kJ/mol
Outside field energy in water: 5.9 kJ/mol
Cavity potential, formula: -9.477 V
Cavity potential, Poisson solution: -9.475 V
Solvation free energy: -457.2 kJ/mol
Solvation free energy: -4.738 eV
Slope dG/da: 3048 kJ/mol per nm
Linear estimate of change: 30.5 kJ/mol
Exact change, radius enlarged: +28.6 kJ/mol
Exact change, radius reduced: -32.7 kJ/mol
Relative change of |G|, enlarged: -6.25 %
Relative change of |G|, reduced: +7.14 %
Linear change in eV: 0.316 eV
Energy fraction between a and 2a: 0.500
G with permittivity halved: -451.2 kJ/mol
Loss of |G| with permittivity halved: 1.30 %
--- Ion radius 0.20 nm ---
Outside field energy in vacuum: 347.3 kJ/mol
Outside field energy in water: 4.5 kJ/mol
Cavity potential, formula: -7.108 V
Cavity potential, Poisson solution: -7.107 V
Solvation free energy: -342.9 kJ/mol
Solvation free energy: -3.554 eV
Slope dG/da: 1714 kJ/mol per nm
Linear estimate of change: 17.1 kJ/mol
Exact change, radius enlarged: +16.3 kJ/mol
Exact change, radius reduced: -18.0 kJ/mol
Relative change of |G|, enlarged: -4.76 %
Relative change of |G|, reduced: +5.26 %
Linear change in eV: 0.178 eV
Energy fraction between a and 2a: 0.500
G with permittivity halved: -338.4 kJ/mol
Loss of |G| with permittivity halved: 1.30 %
--- Comparison of the two ions ---
G(0.20 nm) - G(0.15 nm): 114.3 kJ/mol
Ratio G(0.15 nm)/G(0.20 nm): 1.3333
Ratio of slopes, small to large ion: 1.7778
Logarithmic slope d ln|G| / d ln a: -1.0000
\end{verbatim}
